# Bath Orbitals of a Defect Fragment in a Single-Determinant Host: verification in Python

```python
"""
Result under test: a Slater determinant with N occupied orbitals among L
orthonormal orbitals, cut into a fragment A (n_A orbitals) and environment B,
has m entangled bath orbitals, m <= min(n_A, N, L-n_A, L-N).
C: occupied orbitals as columns; D = C C^dagger: one-particle density matrix;
lambda: eigenvalues of the block D_AA (fragment occupations per spin).
Entangled orbitals are those with 0 < lambda < 1. The many-body Schmidt
weights are products of lambda or 1-lambda, one factor per orbital.
Example: Se in a hydrogen-terminated silicon cluster, RHF/LANL2DZ.
"""
from itertools import combinations, product
import numpy as np
from scipy.constants import physical_constants, k as k_B, e as q_e
from pyscf import gto, scf, mp, lib

lib.num_threads(1)
rng = np.random.default_rng(7)
HARTREE_EV = physical_constants["Hartree energy in eV"][0]
TOL = 1e-8


def count_fractional(block, tol=TOL):
    occ = np.linalg.eigvalsh(block)
    return int(np.sum((occ > tol) & (occ < 1 - tol)))


def schmidt_orbitals(C, n_A):
    """Fragment occupations and bath orbitals from an SVD of fragment rows."""
    _, s, Vh = np.linalg.svd(C[:n_A], full_matrices=True)
    lam = s**2
    keep = np.where((lam > TOL) & (lam < 1 - TOL))[0]
    bath = C[n_A:] @ Vh.conj().T[:, keep] / np.sqrt(1 - lam[keep])
    return lam[keep], bath


# ---- Many-body Schmidt decomposition from explicit determinant amplitudes ----
print("Random determinants: L, N, n_A | Schmidt states, bath orbitals m")
for L, N, n_A in [(8, 4, 3), (8, 2, 3), (8, 7, 3), (8, 4, 6)]:
    raw = rng.normal(size=(L, N)) + 1j * rng.normal(size=(L, N))
    C = np.linalg.qr(raw)[0]
    amplitudes = np.zeros((2**n_A, 2**(L - n_A)), complex)
    for rows in combinations(range(L), N):
        a = sum(1 << r for r in rows if r < n_A)
        b = sum(1 << (r - n_A) for r in rows if r >= n_A)
        amplitudes[a, b] = np.linalg.det(C[list(rows)])
    weights = np.linalg.svd(amplitudes, compute_uv=False)**2
    D = C @ C.conj().T
    lam = np.linalg.eigvalsh(D[:n_A, :n_A])
    predicted = np.array([np.prod([x if f else 1 - x for x, f in zip(lam, fill)])
                          for fill in product([0, 1], repeat=n_A)])
    predicted = np.sort(predicted)[::-1]
    full = np.zeros(2**n_A)
    full[:len(weights)] = weights
    assert np.allclose(full, predicted, atol=1e-11)
    m = count_fractional(D[:n_A, :n_A])
    n_states = int(np.sum(weights > 1e-12))
    assert n_states == 2**m
    assert np.linalg.matrix_rank(D[n_A:, :n_A], tol=1e-9) == m
    assert m <= min(n_A, N, L - n_A, L - N)
    print(f"  {L}, {N}, {n_A} | {n_states}, {m}")

# ---- Contrast: interacting four-site Hubbard chain, fragment = end site ----
n_so = 8                                    # spin orbital = 2*site + spin
lower, parity, one = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2)
ann = []
for p in range(n_so):
    op = np.eye(1)
    for r in range(n_so):
        op = np.kron(op, parity if r < p else lower if r == p else one)
    ann.append(op)
num = [a.T @ a for a in ann]
ident = np.eye(2**n_so)
hop = sum(ann[p].T @ ann[p + 2] + ann[p + 2].T @ ann[p] for p in range(n_so - 2))
repulsion = sum((num[2*i] - ident/2) @ (num[2*i+1] - ident/2) for i in range(4))
fractional = {}
for U in (0.0, 4.0):
    psi = np.linalg.eigh(-hop + U * repulsion)[1][:, 0]
    vectors = np.array([a @ psi for a in ann])
    D = vectors @ vectors.T
    fractional[U] = count_fractional(D[2:, 2:], 1e-6)
    rank = np.linalg.matrix_rank(psi.reshape(4, 64), tol=1e-7)
    assert rank <= 4
    print(f"Hubbard U/t={U:.0f}: Schmidt states {rank}, "
          f"fractional environment spin orbitals {fractional[U]}")
    print("  environment occupations:", np.round(np.linalg.eigvalsh(D[2:, 2:]), 4) + 0.0)
assert fractional[0.0] <= 2 < fractional[4.0]

# ---- Selenium-centred silicon cluster ----
d_SeSi, d_SiH = 0.235, 0.148                # nm, rough typical bond lengths
u = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
symbols = ["Se"] + ["Si"] * 4 + ["H"] * 12
positions = [np.zeros(3)] + [d_SeSi * v for v in u]
positions += [d_SeSi * u[i] - d_SiH * u[j] for i in range(4) for j in range(4) if j != i]
positions = np.array(positions)


def run_cluster(xyz_nm, charge=0, spin=0):
    mol = gto.M(atom=[(s, tuple(10 * r)) for s, r in zip(symbols, xyz_nm)],
                unit="Angstrom", basis="lanl2dz",
                ecp={"Se": "lanl2dz", "Si": "lanl2dz"},
                charge=charge, spin=spin, verbose=0)
    mf = scf.UHF(mol) if spin else scf.RHF(mol)
    mf.conv_tol, mf.max_cycle = 1e-11, 100
    mf.kernel()
    if not mf.converged:
        mo, occ = mf.mo_coeff, mf.mo_occ
        mf = mf.newton()
        mf.kernel(mo, occ)
    assert mf.converged
    val, vec = np.linalg.eigh(mol.intor("int1e_ovlp"))
    return mol, mf, (vec * np.sqrt(val)) @ vec.T


mol, mf, S_half = run_cluster(positions)
slices = mol.aoslice_by_atom()
n_A, n_five = int(slices[0][3]), int(slices[4][3])
L, N = mol.nao_nr(), mol.nelectron // 2
C_all = S_half @ mf.mo_coeff
C = C_all[:, mf.mo_occ > 0]
D = S_half @ mf.make_rdm1() @ S_half / 2
lam, bath = schmidt_orbitals(C, n_A)
m = len(lam)
assert m == count_fractional(D[:n_A, :n_A]) and m <= min(n_A, N, L - n_A, L - N)
assert np.allclose(bath.T @ bath, np.eye(m), atol=1e-7)

# In the density matrix, fragment plus bath must decouple exactly from the rest
# and hold an integer pair number. The mean field of the frozen core remains.
embedded = np.zeros((L, n_A + m))
embedded[:n_A, :n_A] = np.eye(n_A)
embedded[n_A:, n_A:] = bath
outside = np.eye(L) - embedded @ embedded.T
D_emb = embedded.T @ D @ embedded
assert np.linalg.norm(outside @ D @ embedded) < 1e-7
assert np.allclose(D_emb @ D_emb, D_emb, atol=1e-7)
pairs = np.trace(D_emb)
assert abs(pairs - round(pairs)) < 1e-7

# Dropping one bath orbital leaves a coupling to the discarded space.
lost = np.array([np.linalg.norm(bath[:, i] @ D[n_A:, :n_A]) for i in range(m)])
assert np.allclose(lost, np.sqrt(lam * (1 - lam)), atol=1e-7)
entropy = -np.sum(lam * np.log2(lam) + (1 - lam) * np.log2(1 - lam))
eps = mf.mo_energy * HARTREE_EV
print(f"SeSi4H12: Se-Si {d_SeSi:.3f} nm, Si-H {d_SiH:.3f} nm, RHF/LANL2DZ")
print(f"Valence electrons {mol.nelectron}, spatial orbitals L {L}, occupied N {N}")
print(f"RHF energy {mf.e_tot:.6f} hartree")
print(f"HOMO {eps[N-1]:.3f} eV, LUMO {eps[N]:.3f} eV, gap {eps[N]-eps[N-1]:.3f} eV")
print(f"HOMO above next occupied level {eps[N-1]-eps[N-2]:.3f} eV")
print(f"Se fragment orbitals {n_A}, spatial bath orbitals {m}")
print("Se occupations per spin:", " ".join(f"{x:.5f}" for x in lam))
print(f"Electrons in fragment plus bath {2*pairs:.6f}")
print(f"Entanglement entropy per spin {entropy:.4f} bits, both spins {2*entropy:.4f} bits")
print(f"Coupling lost per dropped bath orbital: {lost.min():.4f} to {lost.max():.4f}")

# ---- Larger fragment and atomic displacements ----
sigma = 0.005                               # nm per Cartesian component
moved = positions + rng.normal(0, sigma, positions.shape)
_, mf_moved, S_moved = run_cluster(moved)
D_moved = S_moved @ mf_moved.make_rdm1() @ S_moved / 2
m_five = count_fractional(D[:n_five, :n_five])
m_five_moved = count_fractional(D_moved[:n_five, :n_five])
bound_five = min(n_five, N, L - n_five, L - N)
assert m_five <= m_five_moved <= bound_five
shift = np.max(np.abs(np.linalg.eigvalsh(D[:n_A, :n_A])
                      - np.linalg.eigvalsh(D_moved[:n_A, :n_A])))
m_moved = count_fractional(D_moved[:n_A, :n_A])
assert m_moved <= n_A
print(f"Fragment Se+4Si: orbitals {n_five}, upper bound {bound_five}, bath {m_five}")
print(f"  bath after symmetry-breaking displacements {m_five_moved}")
print(f"Displacements {sigma:.3f} nm: Se bath {m_moved}, largest occupation change {shift:.5f}")

# ---- Neglected correlation: MP2 density in the frozen environment ----
pt = mp.MP2(mf)
pt.kernel()
D_mp2 = C_all @ pt.make_rdm1() @ C_all.T / 2
frozen_core = outside @ D @ outside
frozen_virtual = outside - frozen_core
holes = 2 * (np.trace(frozen_core) - np.trace(frozen_core @ D_mp2))
particles = 2 * np.trace(frozen_virtual @ D_mp2)
env_hf = count_fractional(D[n_A:, n_A:], 1e-6)
env_mp2 = count_fractional(D_mp2[n_A:, n_A:], 1e-6)
assert env_hf == m and env_mp2 > n_A
print(f"MP2 correlation energy {pt.e_corr*HARTREE_EV:.3f} eV")
print(f"Fractional environment orbitals: RHF {env_hf}, MP2 {env_mp2}")
print(f"MP2 holes in frozen core {holes:.4f}, electrons in frozen virtuals {particles:.4f}")

# ---- Neglected ionization and spin polarization ----
T, E_donor, N_c, N_donor = 300.0, 0.3, 3e19, 1e16
kT = k_B * T / q_e
ratio = 2 * N_c * np.exp(-E_donor / kT) / N_donor
ionized = (-ratio + np.sqrt(ratio**2 + 4 * ratio)) / 2
print(f"Rough donor inputs: {E_donor:.1f} eV, N_c {N_c:.0e} cm^-3, doping {N_donor:.0e} cm^-3")
print(f"At {T:.0f} K: kT {kT:.5f} eV, singly ionized fraction {ionized:.3f}")
_, mf_ion, S_ion = run_cluster(positions, charge=1, spin=1)
D_up, D_down = [S_ion @ dm @ S_ion for dm in mf_ion.make_rdm1()]
m_up, m_down = [count_fractional(x[:n_A, :n_A]) for x in (D_up, D_down)]
union = np.linalg.matrix_rank(np.hstack([D_up[n_A:, :n_A], D_down[n_A:, :n_A]]), tol=1e-5)
assert max(m_up, m_down) <= n_A < union <= 2 * n_A
print(f"Se+ UHF bath: spin up {m_up}, spin down {m_down}, union of spatial baths {union}")

# ---- Host-size test: periodic diamond lattice with four hybrids per atom ----
V_atom, V_bond, defect_shift = -1.5, -3.5, -3.0     # eV, round parameters
print(f"Hybrid model: V_atom {V_atom} eV, V_bond {V_bond} eV, defect shift {defect_shift} eV")
bonds = [(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)]
host_occ = []
for n in (1, 2, 3):
    sites = [tuple(4 * np.array(c) + np.array(f) + s)
             for c in product(range(n), repeat=3)
             for f in [(0, 0, 0), (0, 2, 2), (2, 0, 2), (2, 2, 0)] for s in (0, 1)]
    index = {tuple(int(x) % (4 * n) for x in r): i for i, r in enumerate(sites)}
    n_at = len(sites)
    H = np.kron(np.eye(n_at), V_atom * (np.ones((4, 4)) - np.eye(4)))
    for i in range(0, n_at, 2):
        for j, bond in enumerate(bonds):
            partner = index[tuple(int(x + y) % (4 * n) for x, y in zip(sites[i], bond))]
            H[4*i+j, 4*partner+j] = H[4*partner+j, 4*i+j] = V_bond
    H[:4, :4] += defect_shift * np.eye(4)
    energy, orbitals = np.linalg.eigh(H)
    n_occ = 2 * n_at                         # four electrons per atom; no donor level is modelled
    gap = energy[n_occ] - energy[n_occ - 1]
    assert gap > 1e-3
    occupied = orbitals[:, :n_occ]
    occ, host_bath = schmidt_orbitals(occupied, 4)
    rank = np.linalg.matrix_rank(occupied[4:] @ occupied[:4].T, tol=1e-7)
    assert host_bath.shape[1] == rank == 4
    host_occ.append(np.sort(occ))
    print(f"  {n_at} atoms: gap {gap:.3f} eV, bath {rank}, occupations",
          " ".join(f"{x:.5f}" for x in host_occ[-1]))
change = np.max(np.abs(host_occ[2] - host_occ[1]))
print(f"  largest occupation change, 64 to 216 atoms: {change:.6f}")

print("success")
```

It prints:

```
Random determinants: L, N, n_A | Schmidt states, bath orbitals m
  8, 4, 3 | 8, 3
  8, 2, 3 | 4, 2
  8, 7, 3 | 2, 1
  8, 4, 6 | 4, 2
Hubbard U/t=0: Schmidt states 4, fractional environment spin orbitals 2
  environment occupations: [0.  0.  0.5 0.5 1.  1. ]
Hubbard U/t=4: Schmidt states 4, fractional environment spin orbitals 6
  environment occupations: [0.1297 0.1297 0.5    0.5    0.8703 0.8703]
SeSi4H12: Se-Si 0.235 nm, Si-H 0.148 nm, RHF/LANL2DZ
Valence electrons 34, spatial orbitals L 64, occupied N 17
RHF energy -30.661599 hartree
HOMO -3.823 eV, LUMO 2.107 eV, gap 5.930 eV
HOMO above next occupied level 8.857 eV
Se fragment orbitals 8, spatial bath orbitals 8
Se occupations per spin: 0.98259 0.66532 0.66532 0.66532 0.00850 0.00850 0.00850 0.00153
Electrons in fragment plus bath 16.000000
Entanglement entropy per spin 3.1140 bits, both spins 6.2280 bits
Coupling lost per dropped bath orbital: 0.0391 to 0.4719
Fragment Se+4Si: orbitals 40, upper bound 17, bath 16
  bath after symmetry-breaking displacements 17
Displacements 0.005 nm: Se bath 8, largest occupation change 0.02283
MP2 correlation energy -7.954 eV
Fractional environment orbitals: RHF 8, MP2 56
MP2 holes in frozen core 0.1809, electrons in frozen virtuals 0.2261
Rough donor inputs: 0.3 eV, N_c 3e+19 cm^-3, doping 1e+16 cm^-3
At 300 K: kT 0.02585 eV, singly ionized fraction 0.208
Se+ UHF bath: spin up 8, spin down 8, union of spatial baths 16
Hybrid model: V_atom -1.5 eV, V_bond -3.5 eV, defect shift -3.0 eV
  8 atoms: gap 0.722 eV, bath 4, occupations 0.64607 0.64607 0.64607 0.86096
  64 atoms: gap 0.964 eV, bath 4, occupations 0.63696 0.63696 0.63696 0.88587
  216 atoms: gap 0.989 eV, bath 4, occupations 0.63650 0.63650 0.63650 0.88758
  largest occupation change, 64 to 216 atoms: 0.001715
success
```
